# Why the field-like torque in symmetric tunnel junctions is even in voltage: test program

```python
"""Field-like torque in a symmetric magnetic tunnel junction.

Result under test: the spin current component along n = m_L x m_R is even
in bias V, and its first bias-induced change is proportional to V**2.
Symbols: m_L, m_R majority-spin directions at -angle/2 and +angle/2 from z
in the xz spin plane, so n = y; ex = energy of motion normal to the layers;
epar = parallel kinetic energy in a lead; mu = chemical potential.
psi = spinor, phi = (d psi/dx)/mass. Internal units are atomic units.
Positive V raises the left side, so electrons flow from left to right.
"""
from dataclasses import dataclass, replace
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import sqrtm

HA = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius') * 1e9            # nm
TO_UEV = HA * 1e6 / BOHR**2                     # Ha/bohr^2 -> ueV/nm^2
TO_UJ = sc.e * 1e18                             # ueV/nm^2 -> uJ/m^2
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)


@dataclass(frozen=True)
class Junction:
    up: float = 4.5 / HA        # majority band depth below Fermi level
    dn: float = 0.7 / HA        # minority band depth below Fermi level
    height: float = 1.2 / HA    # mean barrier top above Fermi level
    width: float = 1.0 / BOHR
    mass: float = 0.4           # barrier mass; lead mass is 1
    tilt: float = 0.0           # built-in barrier asymmetry, left minus right
    angle: float = np.pi / 2
    slices: int = 32


def spin_frame(direction):
    c, s = np.cos(direction / 2), np.sin(direction / 2)
    return np.array([[c, -s], [s, c]])


def lead_k(j, ex, shift):
    depth = np.array([j.up, j.dn])
    return np.sqrt(2 * (np.asarray(ex)[..., None] - shift + depth) + 0j)


def barrier(j, ex, epar, V):
    """Transfer matrix of (psi, phi) from left face to right face."""
    a, b, c, e = 1.0, 0.0, 0.0, 1.0
    h = j.width / j.slices
    for i in range(j.slices):
        top = j.height + (V + j.tilt) * (0.5 - (i + 0.5) / j.slices)
        kap = np.sqrt(2 * j.mass * (top - ex + epar * (1 / j.mass - 1)))
        grow = np.exp(kap * h)
        ch, sh = (grow + 1 / grow) / 2, (grow - 1 / grow) / 2
        p, r = j.mass * sh / kap, kap * sh / j.mass
        a, b, c, e = ch*a + p*c, ch*b + p*e, r*a + ch*c, r*b + ch*e
    return [np.asarray(v)[..., None, None] for v in (a, b, c, e)]


def matching(j, ex, epar, V):
    kl, kr = lead_k(j, ex, V / 2), lead_k(j, ex, -V / 2)
    ul, ur = spin_frame(-j.angle / 2), spin_frame(j.angle / 2)
    KL = (ul * kl[..., None, :]) @ ul.T
    KR = (ur * kr[..., None, :]) @ ur.T
    a, b, c, e = barrier(j, ex, epar, V)
    D = c * ONE - 1j * e * KL - 1j * a * KR - b * (KR @ KL)
    return D, KL, KR, kl, kr, ul, ur, a, b, e


def scatter(j, ex, epar, V, side, depth=None):
    """Flux-normalized states; columns are incident spin channels.
    depth=None: left barrier face; otherwise distance inside right lead."""
    D, KL, KR, kl, kr, ul, ur, a, b, e = matching(j, ex, epar, V)
    k, u = (kl, ul) if side == 'L' else (kr, ur)
    is_open = k.real > 0
    w = np.where(is_open, 1 / np.sqrt(np.where(is_open, k.real, 1.0)), 0.0)
    chi = u * w[..., None, :]
    if side == 'L':
        psi = np.linalg.solve(D, -2j * (e * ONE - 1j * b * KR) @ (KL @ chi))
        phi = 1j * KL @ (2 * chi - psi)
    else:
        psi = np.linalg.solve(D, -2j * (KR @ chi) + 0 * D)
        phi = -1j * KL @ psi
    if depth is None:
        return psi, phi
    face = a * psi + b * phi
    inc = ONE * w[..., None, :] if side == 'R' else np.zeros((2, 2))
    out = ur.T @ face - inc
    forth = np.exp(1j * kr * depth)[..., None] * out
    back = np.exp(-1j * kr * depth)[..., None] * inc
    return ur @ (forth + back), ur @ (1j * kr[..., None] * (forth - back))


def spin_current(psi, phi):
    outer = phi @ np.conj(np.swapaxes(psi, -1, -2))
    return 0.5 * np.einsum('iab,...ba->...i', PAULI, outer).imag


def energy_nodes(j, V, mu, n):
    """Quadrature in ex, split at band edges, with square roots removed."""
    edges = [-d + s for d in (j.up, j.dn) for s in (V / 2, -V / 2)]
    edges = sorted(x for x in edges if x < mu) + [mu]
    u, wu = np.polynomial.legendre.leggauss(n)
    u, wu = (u + 1) / 2, wu / 2
    xs, ws = [], []
    for lo, hi in zip(edges[:-1], edges[1:]):
        if hi - lo > 1e-9:
            xs.append(lo + (hi - lo) * (1 - np.cos(np.pi * u)) / 2)
            ws.append((hi - lo) * np.pi / 2 * np.sin(np.pi * u) * wu)
    return np.concatenate(xs), np.concatenate(ws)


@lru_cache(maxsize=None)
def injected(j, V, side, mu, depth=None, n=32, npar=16):
    ex, wx = energy_nodes(j, V, mu, n)
    p, wp = np.polynomial.legendre.leggauss(npar)
    span = (mu - ex)[:, None]
    epar = span * (p + 1) / 2
    weight = wx[:, None] * span * wp / 2 / (4 * np.pi**2)
    q = spin_current(*scatter(j, ex[:, None], epar, V, side, depth))
    return np.einsum('xp,xpi->i', weight, q)


def total(j, V, shift=0.0, **kw):
    return (injected(j, V, 'L', V / 2 + shift, **kw)
            + injected(j, V, 'R', -V / 2 + shift, **kw))


def sea_and_window(j, V):
    ll, lr = (injected(j, V, 'L', m)[1] for m in (V / 2, -V / 2))
    rl, rr = (injected(j, V, 'R', m)[1] for m in (V / 2, -V / 2))
    return (ll + lr + rl + rr) / 2, (ll - lr - rl + rr) / 2


J = Junction()
volt = 1 / HA
V0 = 0.3 * volt
flip = np.array([1, 1, -1])
ex0, ep0 = -0.1 / HA, 0.05 / HA


def state_q(j, V, side, depth=None):
    return spin_current(*scatter(j, ex0, ep0, V, side, depth))


# Scattering by slices against direct integration of the wave equation.
def lead_matrix(direction, shift):
    m = np.array([np.sin(direction), 0, np.cos(direction)])
    H = (shift - (J.up + J.dn) / 2) * ONE \
        - (J.up - J.dn) / 2 * np.einsum('i,iab->ab', m, PAULI)
    return sqrtm(2 * (ex0 * ONE - H))


KL0, KR0 = lead_matrix(-J.angle / 2, V0 / 2), lead_matrix(J.angle / 2, -V0 / 2)


def wave_rhs(x, y):
    top = J.height + V0 * (0.5 - x / J.width)
    kap2 = 2 * J.mass * (top + ep0 / J.mass - ex0 - ep0)
    return np.concatenate([J.mass * y[4:], kap2 / J.mass * y[:4]])


start = np.concatenate([ONE.ravel(), (1j * KR0).ravel()]).astype(complex)
sol = solve_ivp(wave_rhs, (J.width, 0), start, rtol=1e-10, atol=1e-12)
P0, F0 = sol.y[:4, -1].reshape(2, 2), sol.y[4:, -1].reshape(2, 2)
incident = (P0 - 1j * np.linalg.solve(KL0, F0)) / 2
mix = np.linalg.solve(incident, sqrtm(np.linalg.inv(KL0)))
q_ode = spin_current(P0 @ mix, F0 @ mix)
qL, qR = state_q(J, V0, 'L'), state_q(J, V0, 'R')
ode_error = np.linalg.norm(q_ode - qL) / np.linalg.norm(qL)
assert ode_error < 3e-3      # finite barrier slices

# Spin is conserved in the barrier; loss in the lead is the exchange torque.
assert np.allclose(state_q(J, V0, 'L', 0.0), qL, rtol=0,
                   atol=1e-8 * np.linalg.norm(qL))
length = 1 / BOHR
g, wg = np.polynomial.legendre.leggauss(60)
mR = np.array([np.sin(J.angle / 2), 0, np.cos(J.angle / 2)])
local = np.zeros(3)
for y, wy in zip((g + 1) * length / 2, wg * length / 2):
    psi, _ = scatter(J, ex0, ep0, V0, 'L', y)
    density = np.einsum('iab,bs,as->i', PAULI, psi, psi.conj()).real
    local += wy * (J.up - J.dn) / 2 * np.cross(mR, density)
lost = qL - state_q(J, V0, 'L', length)
assert np.allclose(local, lost, rtol=0, atol=1e-6 * np.linalg.norm(qL))

# Mirror plus spin rotation, state by state; time reversal plus rotation.
assert np.allclose(state_q(J, -V0, 'R'), flip * qL, rtol=0,
                   atol=1e-8 * np.linalg.norm(qL))
assert np.all(abs((qL + qR)[[0, 2]]) < 1e-8 * np.linalg.norm(qL))
tilted = replace(J, tilt=0.1 / HA)
eqL, eqR = state_q(J, 0.0, 'L')[1], state_q(J, 0.0, 'R')[1]
tqL, tqR = state_q(tilted, 0.0, 'L')[1], state_q(tilted, 0.0, 'R')[1]
assert abs(eqL - eqR) < 1e-8 * abs(eqL)
assert abs(tqL - tqR) > 1e-4 * abs(tqL)


# Spectral spin current as angle derivative of the matching determinant.
def angle_derivative(ex, epar, V, h=1e-3):
    dets = [np.linalg.det(matching(replace(J, angle=J.angle + s), ex,
                                   epar, V)[0]) for s in (h, -h)]
    return -np.log(dets[0] / dets[1]) / (2 * h) / np.pi


spectral = (qL + qR)[1] / (2 * np.pi)
assert abs(angle_derivative(ex0, ep0, V0).imag - spectral) < 1e-4*abs(spectral)
mu = V0 / 2
ex, wx = energy_nodes(J, V0, mu, 60)
real_axis = sum(np.sum(wx * spin_current(*scatter(J, ex, 0.0, V0, s))[:, 1])
                for s in 'LR') / (2 * np.pi)
low = -J.up - V0 / 2 - 0.5 / HA
t, wt = np.polynomial.legendre.leggauss(100)
arc = (mu - low) / 2 * np.exp(1j * np.pi * (1 - t) / 2)
contour = np.sum(wt * angle_derivative((mu + low) / 2 + arc, 0.0, V0)
                 * arc * (-1j * np.pi / 2)).imag
assert abs(contour - real_axis) < 1e-4 * abs(real_axis)

# Integrated torque: parity and leading powers.
rest = total(J, 0.0)
sea0, _ = sea_and_window(J, 0.0)
parity_error = 0.0
for v in (0.1, 0.2, 0.3, 0.4):
    plus, minus = total(J, v * volt), total(J, -v * volt)
    assert np.allclose(minus, flip * plus, rtol=0,
                       atol=1e-8 * np.linalg.norm(plus))
    parity_error = max(parity_error, abs(plus[1] / minus[1] - 1))
    parts = np.array(sea_and_window(J, v * volt))
    mirror = np.array(sea_and_window(J, -v * volt))
    assert np.allclose(parts, mirror, rtol=0, atol=1e-8 * abs(plus[1]))
    assert abs(parts.sum() - plus[1]) < 1e-10 * abs(plus[1])

toward_left = np.array([-np.cos(J.angle / 2), 0, np.sin(J.angle / 2)])


def change(j, v, **kw):
    return (total(j, v * volt, **kw) - total(j, 0.0, **kw))[1] * TO_UEV


def odd(j, v):
    return (total(j, v * volt) - total(j, -v * volt))[1] / 2 * TO_UEV


ratio_field = change(J, 0.02) / change(J, 0.01)
ratio_damp = (total(J, 0.02 * volt) @ toward_left
              / (total(J, 0.01 * volt) @ toward_left))
assert abs(ratio_field - 4) < 0.2      # higher powers of bias remain
assert abs(ratio_damp - 2) < 0.1       # quadratic in-plane part remains
curvature = change(J, 0.02) / 0.02**2
slope_tilt = odd(tilted, 0.02) / 0.02
opposite = odd(replace(J, tilt=-tilted.tilt), 0.02) / 0.02
assert abs(slope_tilt + opposite) < 1e-5 * abs(slope_tilt)
assert abs(odd(tilted, 0.02)) > 1e3 * abs(odd(J, 0.02))

# Numerical convergence.
base = change(J, 0.3)
fine = change(replace(J, slices=64), 0.3, n=64, npar=32)
assert abs(fine / base - 1) < 1e-2

# Effects outside the ideal model.
kT = sc.k * 300 / sc.e / HA
steps = np.arange(-9, 10) * 1.5


def warm(V):
    return sum(1.5 / (4 * np.cosh(s / 2)**2) * total(J, V, shift=kT * s)[1]
               for s in steps) * TO_UEV


warm0 = warm(0.0)
warm_change = warm(V0) - warm0
eps_r = 3.0
image = np.log(2) * sc.e / (4 * np.pi * sc.epsilon_0 * eps_r * 1e-9)
lowered = replace(J, height=J.height - image / HA)
image_change = change(lowered, 0.3)


def passed(V, nm):
    return total(J, V, depth=nm / BOHR, n=240)[1] * TO_UEV


leak2p, leak2m, leak2z = passed(V0, 2), passed(-V0, 2), passed(0.0, 2)
leak20 = passed(V0, 20)
full = total(J, V0)[1] * TO_UEV
assert abs(leak20) < 0.15 * abs(full)
odd_2nm = -(leak2p - leak2m) / 2
even_2nm = base - ((leak2p + leak2m) / 2 - leak2z)
field = 0.3 / (1.0 * 1e-7) / 1e6
breakdown = 10.0

rest_n = rest[1] * TO_UEV
print(f"majority, minority band depth: {J.up*HA:.2f}, {J.dn*HA:.2f} eV")
print(f"barrier height, thickness: {J.height*HA:.2f} eV, {J.width*BOHR:.2f} nm")
print(f"barrier mass / electron mass: {J.mass:.2f}")
print(f"angle between magnetizations: {np.degrees(J.angle):.0f} deg")
print(f"sample state: ex {ex0*HA:.2f} eV, epar {ep0*HA:.2f} eV")
print(f"sample n-current at 0 V, left/right injected: {eqL:.5e}, {eqR:.5e}")
print(f"same with 0.1 eV tilt, left/right: {tqL:.5e}, {tqR:.5e}")
print(f"slices vs wave equation, relative error: {ode_error:.1e}")
print(f"contour vs real axis, relative error: {abs(contour/real_axis-1):.1e}")
print(f"largest relative parity error: {parity_error:.1e}")
print(f"field-like torque at 0 V: {rest_n:.4f} ueV/nm^2")
print(f"field-like torque at 0 V: {rest_n*TO_UJ:.4f} uJ/m^2")
for v in (0.1, 0.2, 0.3, 0.4):
    tp, tm = (total(J, s * v * volt)[1] * TO_UEV for s in (1, -1))
    print(f"field-like torque at +/-{v:.1f} V: {tp:.4f}, {tm:.4f} ueV/nm^2")
    print(f"  change/V^2: {change(J, v)/v**2:.4f} ueV/nm^2/V^2")
print(f"low-bias quadratic coefficient: {curvature:.4f} ueV/nm^2/V^2")
print(f"low-bias quadratic coefficient: {curvature*TO_UJ:.4f} uJ/m^2/V^2")
print(f"field-like change ratio, 0.02 V to 0.01 V: {ratio_field:.4f}")
print(f"in-plane torque ratio, 0.02 V to 0.01 V: {ratio_damp:.4f}")
for s in (1, -1):
    damp = total(J, s * V0) @ toward_left * TO_UEV
    print(f"in-plane torque at {s*0.3:+.1f} V: {damp:.4f} ueV/nm^2")
sea, window = sea_and_window(J, V0)
print(f"sea part of change at 0.3 V: {(sea-sea0)*TO_UEV:.4f} ueV/nm^2")
print(f"window part of change at 0.3 V: {window*TO_UEV:.4f} ueV/nm^2")
print(f"total change at 0.3 V: {base:.4f} ueV/nm^2")
print(f"change shift on refinement: {fine-base:.2e} ueV/nm^2")
print(f"300 K: torque at 0 V {warm0:.4f} ueV/nm^2")
print(f"300 K: change at 0.3 V {warm_change:.4f} ueV/nm^2")
print(f"rough barrier permittivity: {eps_r:.1f}; image lowering {image:.3f} eV")
print(f"lowered barrier: change at 0.3 V {image_change:.4f} ueV/nm^2")
print(f"0.1 eV tilt: linear coefficient {slope_tilt:.4f} ueV/nm^2/V")
print(f"bias where linear equals quadratic: {abs(slope_tilt/curvature):.4f} V")
print(f"n-current passing 2 nm at 0.3 V: {leak2p:.4f} ueV/nm^2")
print(f"n-current passing 20 nm at 0.3 V: {leak20:.4f} ueV/nm^2")
print(f"first 2 nm only, odd torque at 0.3 V: {odd_2nm:.4f} ueV/nm^2")
print(f"first 2 nm only, even change at 0.3 V: {even_2nm:.4f} ueV/nm^2")
print(f"barrier field at 0.3 V: {field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm; ratio {field/breakdown:.2f}")
print("success")
```

Output:

```
majority, minority band depth: 4.50, 0.70 eV
barrier height, thickness: 1.20 eV, 1.00 nm
barrier mass / electron mass: 0.40
angle between magnetizations: 90 deg
sample state: ex -0.10 eV, epar 0.05 eV
sample n-current at 0 V, left/right injected: 1.16093e-04, 1.16093e-04
same with 0.1 eV tilt, left/right: 1.20426e-04, 1.11748e-04
slices vs wave equation, relative error: 1.5e-04
contour vs real axis, relative error: 1.6e-07
largest relative parity error: 2.5e-12
field-like torque at 0 V: 12.8697 ueV/nm^2
field-like torque at 0 V: 2.0620 uJ/m^2
field-like torque at +/-0.1 V: 12.9839, 12.9839 ueV/nm^2
  change/V^2: 11.4157 ueV/nm^2/V^2
field-like torque at +/-0.2 V: 13.3271, 13.3271 ueV/nm^2
  change/V^2: 11.4346 ueV/nm^2/V^2
field-like torque at +/-0.3 V: 13.9046, 13.9046 ueV/nm^2
  change/V^2: 11.4982 ueV/nm^2/V^2
field-like torque at +/-0.4 V: 14.7266, 14.7266 ueV/nm^2
  change/V^2: 11.6054 ueV/nm^2/V^2
low-bias quadratic coefficient: 11.4339 ueV/nm^2/V^2
low-bias quadratic coefficient: 1.8319 uJ/m^2/V^2
field-like change ratio, 0.02 V to 0.01 V: 3.9984
in-plane torque ratio, 0.02 V to 0.01 V: 2.0218
in-plane torque at +0.3 V: 9.5060 ueV/nm^2
in-plane torque at -0.3 V: -4.8096 ueV/nm^2
sea part of change at 0.3 V: 0.1243 ueV/nm^2
window part of change at 0.3 V: 0.9105 ueV/nm^2
total change at 0.3 V: 1.0348 ueV/nm^2
change shift on refinement: 3.69e-04 ueV/nm^2
300 K: torque at 0 V 12.8854 ueV/nm^2
300 K: change at 0.3 V 1.0359 ueV/nm^2
rough barrier permittivity: 3.0; image lowering 0.333 eV
lowered barrier: change at 0.3 V 2.4927 ueV/nm^2
0.1 eV tilt: linear coefficient 0.3460 ueV/nm^2/V
bias where linear equals quadratic: 0.0303 V
n-current passing 2 nm at 0.3 V: 5.6844 ueV/nm^2
n-current passing 20 nm at 0.3 V: -0.0537 ueV/nm^2
first 2 nm only, odd torque at 0.3 V: -4.2270 ueV/nm^2
first 2 nm only, even change at 0.3 V: -1.4051 ueV/nm^2
barrier field at 0.3 V: 3.00 MV/cm
rough breakdown field: 10 MV/cm; ratio 0.30
success
```
